\section*{Thermopower and electronic heat conduction of a narrow transmission window}

\section*{Question}

A channel of noninteracting electrons joins two reservoirs, $L$ and $R$, and scatters elastically. The channel has Hamiltonian $H$. Reservoir $\alpha$ has Hamiltonian $H_\alpha$, is coupled to the channel by $\tau_\alpha$, and holds a Fermi distribution $f_\alpha$ with electrochemical potential $\mu_\alpha$ and temperature $T_\alpha$. The electron charge is $-e$, spin gives a factor 2, and heat carried by the lattice is left out until part (f).

\subsection*{(a) Derive the particle current from the Green function of the channel, and find the bounds on the transmission. Can a transmission window be strict?}

\textbf{Answer.} Let a wave $\varphi_n$ of energy $E$ arrive from $L$. It excites an amplitude $\psi$ in the channel and outgoing waves $\chi_\alpha$ in the reservoirs:
\begin{align}
(E+i0-H_\alpha)\chi_\alpha&=\tau_\alpha^\dagger\psi, &
(E-H)\psi&=\tau_L\varphi_n+\sum_\alpha\tau_\alpha\chi_\alpha .
\end{align}
Eliminating $\chi_\alpha$ gives $\psi=\mathcal G\,\tau_L\varphi_n$, with
\begin{equation}
\mathcal G=(E-H-\Sigma_L-\Sigma_R)^{-1},\qquad
\Sigma_\alpha=\tau_\alpha(E+i0-H_\alpha)^{-1}\tau_\alpha^\dagger .
\end{equation}
Define $\Gamma_\alpha=i(\Sigma_\alpha-\Sigma_\alpha^\dagger)=2\pi\tau_\alpha\delta(E-H_\alpha)\tau_\alpha^\dagger\ge0$. The Schr\"odinger equation for $\chi_R$ gives the probability flow into $R$:
\begin{equation}
\frac{1}{i\hbar}\left(\chi_R^\dagger\tau_R^\dagger\psi-\psi^\dagger\tau_R\chi_R\right)
=\frac{1}{i\hbar}\psi^\dagger(\Sigma_R^\dagger-\Sigma_R)\psi
=\frac1\hbar\psi^\dagger\Gamma_R\psi .
\end{equation}
Summed over the incoming states at energy $E$, $\tau_L\varphi_n\varphi_n^\dagger\tau_L^\dagger$ becomes $\Gamma_L/2\pi$ per unit energy. With spin, the flow from $L$ to $R$ is therefore $(2/h)\int \mathrm{Tr}[\Gamma_R\mathcal G\Gamma_L\mathcal G^\dagger]f_L\,dE$.

The reverse flow has the same transmission. With $\Gamma=\Gamma_L+\Gamma_R$, the difference $(\mathcal G^\dagger)^{-1}-\mathcal G^{-1}=-i\Gamma$, multiplied by $\mathcal G$ and $\mathcal G^\dagger$ in either order, gives
\begin{equation}
i(\mathcal G-\mathcal G^\dagger)=\mathcal G\Gamma\mathcal G^\dagger=\mathcal G^\dagger\Gamma\mathcal G .
\end{equation}
Multiply the last equality by $\Gamma_L$, take the trace, and cancel the terms with two factors $\Gamma_L$, which are equal by cyclic order. What remains is $\mathrm{Tr}[\Gamma_L\mathcal G\Gamma_R\mathcal G^\dagger]=\mathrm{Tr}[\Gamma_R\mathcal G\Gamma_L\mathcal G^\dagger]\equiv\mathcal T(E)$. The net particle current from $L$ to $R$ is
\begin{equation}
I_N=\frac2h\int\mathcal T(E)\,(f_L-f_R)\,dE. \label{current}
\end{equation}

For the bounds, write $\mathcal T=\mathrm{Tr}[ss^\dagger]$ with $s=\Gamma_R^{1/2}\mathcal G\Gamma_L^{1/2}$, so $\mathcal T\ge0$. With $B=\Gamma_R^{1/2}\mathcal G\Gamma_R^{1/2}$, the identity above gives $ss^\dagger=i(B-B^\dagger)-BB^\dagger$, and hence
\begin{equation}
1-ss^\dagger=(1-iB)(1-iB)^\dagger\ge0 .
\end{equation}
No eigenvalue of $ss^\dagger$ exceeds 1. If at most $M$ modes per spin connect the reservoirs (the smaller rank of $\Gamma_L$ and $\Gamma_R$), then $0\le\mathcal T\le M$.

A strict window is possible. Take one site of a uniform chain with hopping $t$ and site energy $E_0$, and let $\varepsilon=E-E_0$. Each half-chain obeys $\Sigma=t^2/(\varepsilon-\Sigma)$. For $|\varepsilon|<2t$ the outgoing solution is $\Sigma=(\varepsilon-i\sqrt{4t^2-\varepsilon^2})/2$. Then $\Gamma_L=\Gamma_R=\sqrt{4t^2-\varepsilon^2}$, $\mathcal G=1/(\varepsilon-2\Sigma)=1/(i\sqrt{4t^2-\varepsilon^2})$ and $\mathcal T=1$. For $|\varepsilon|>2t$, $\Sigma$ is real, so $\Gamma_\alpha=0$ and $\mathcal T=0$. The window has width $4t$.

\subsection*{(b) Find the Seebeck coefficient $S$ and the open-circuit thermal conductance $\kappa$ in linear response.}

\textbf{Answer.} Let $\Delta\mu=\mu_L-\mu_R$ and $\Delta T=T_L-T_R$ be small. Since $f$ depends on $(E-\mu)/k_BT$ alone,
\begin{equation}
f_L-f_R=(-f')\left[\Delta\mu+(E-\mu)\frac{\Delta T}{T}\right],\qquad f'=\frac{\partial f}{\partial E}.
\end{equation}
An electron leaving at energy $E$ removes heat $E-\mu$. With $K_n=\int(E-\mu)^n\mathcal T(-f')\,dE$,
\begin{equation}
I_N=\frac2h\left(K_0\Delta\mu+K_1\frac{\Delta T}{T}\right),\qquad
J_Q=\frac2h\left(K_1\Delta\mu+K_2\frac{\Delta T}{T}\right).
\end{equation}
The voltage is $\Delta V=-\Delta\mu/e$ and the charge current is $-eI_N$. The two minus signs cancel, so $G=(2e^2/h)K_0$.

The function $p(E)=\mathcal T(-f')/K_0$ is nonnegative and integrates to 1. Write $\langle\cdot\rangle$ for its averages. Zero current requires $\Delta\mu=-\langle E-\mu\rangle\Delta T/T$. With $S=-(\Delta V/\Delta T)_{I=0}=\Delta\mu/(e\Delta T)$,
\begin{equation}
S=-\frac{\langle E-\mu\rangle}{eT}. \label{seebeck}
\end{equation}
Inserting the same $\Delta\mu$ in $J_Q$ gives
\begin{equation}
\kappa=\frac{2}{hT}\left(K_2-\frac{K_1^2}{K_0}\right)=\frac{2K_0}{hT}\,\mathrm{Var}(E)
=\frac{G}{e^2T}\,\mathrm{Var}(E). \label{kappa}
\end{equation}
The thermopower measures the mean energy of the carriers, and $\kappa$ measures its spread. At zero voltage the thermal conductance is $2K_2/(hT)=\kappa+GS^2T$. The second term is heat carried by the net particle flow, which the open circuit stops.

\subsection*{(c) Let $\mathcal T$ vanish outside an interval of width $w$ centred on $E_0$. What happens as $w\to0$, and in what sense is the thermal conductance zero?}

\textbf{Answer.} The mean of $p$ lies in the window, and $\mathrm{Var}(E)\le\langle(E-E_0)^2\rangle\le w^2/4$. For every $w$ at which the channel conducts,
\begin{equation}
\left|S+\frac{E_0-\mu}{eT}\right|\le\frac{w}{2eT},\qquad
0\le\frac{\kappa}{GT}\le\frac{w^2}{4e^2T^2}. \label{bounds}
\end{equation}
Also $-f'=f(1-f)/k_BT\le1/(4k_BT)$, so $G\le(2e^2/h)Mw/(4k_BT)$ and
\begin{equation}
\kappa\le\frac{Mw^3}{8hk_BT^2}. \label{cubic}
\end{equation}
Therefore
\begin{equation}
S\to-\frac{E_0-\mu}{eT},\qquad \kappa\to0\qquad(w\to0).
\end{equation}

The conductance $G$ also vanishes, because $\mathcal T$ is bounded, so $\kappa\to0$ alone would say little. The stronger statement is that $\kappa/(GT)$ vanishes as well. At finite width $p$ has a spread and $\kappa>0$. To keep $G$ finite while $w\to0$, the number of parallel modes must grow as $1/w$; then $\kappa$ still falls as $w^2$.

For a flat transmission $\mathcal T_0$ and $w\ll k_BT$, the leading terms are $G=(2e^2/h)\mathcal T_0w[-f'(E_0)]$ and $\mathrm{Var}(E)=w^2/12$. The slope of $-f'$ shifts the mean by
\begin{equation}
\langle E-E_0\rangle=\frac{w^2}{12}\frac{f''(E_0)}{f'(E_0)}
=-\frac{w^2}{12k_BT}\tanh\frac{E_0-\mu}{2k_BT}, \label{shift}
\end{equation}
because $f''/f'=-(1-2f)/k_BT$. The error of the limiting $S$ is then of second order in $w$. If $E_0=\mu$, the limiting $S$ is zero, but the result for $\kappa$ is unchanged.

\subsection*{(d) Does the heat flow still vanish for a large temperature difference?}

\textbf{Answer.} Yes. Since $\mathcal T\ge0$, zero current in (\ref{current}) requires $f_L-f_R$ to vanish at some energy $E_*$ in the window. There
\begin{equation}
\frac{E_*-\mu_L}{T_L}=\frac{E_*-\mu_R}{T_R}
\;\;\Longrightarrow\;\;
\mu_L-\mu_R\to-(E_0-\mu_R)\frac{T_L-T_R}{T_R}\quad(w\to0).
\end{equation}
At zero current the heat flow equals the energy flow, and energy may be counted from $E_*$. Both Fermi functions decrease with energy, with slopes no steeper than $1/(4k_BT_c)$, where $T_c$ is the lower temperature. Thus $|f_L-f_R|\le|E-E_*|/(4k_BT_c)$ and
\begin{equation}
|J_Q|\le\frac{2M}{h}\int_{\rm window}\frac{(E-E_*)^2}{4k_BT_c}\,dE\le\frac{Mw^3}{6hk_BT_c}.
\end{equation}
When electrons can cross at one energy only, equal occupations at that energy stop both particles and heat. In a wider window, hot electrons cross one way above $E_*$ and cold ones return below it, and this exchange carries heat without net current.

\subsection*{(e) A single level has $\Sigma_L=\Sigma_R=-i\gamma/2$, independent of energy. Is it equivalent to a narrow window?}

\textbf{Answer.} Here $\Gamma_L=\Gamma_R=\gamma$ and $\mathcal G=1/(\varepsilon+i\gamma)$, so
\begin{equation}
\mathcal T=\frac{\gamma^2}{\varepsilon^2+\gamma^2}.
\end{equation}
The half-width is $\gamma$, but the tails reach all energies. For small $\gamma$ the peak dominates the zeroth moment, while the tails dominate the second:
\begin{align}
K_0&\to\pi\gamma[-f'(E_0)],\\
\int\varepsilon^2\mathcal T(-f')\,dE
&=\gamma^2\int\frac{\varepsilon^2}{\varepsilon^2+\gamma^2}(-f')\,dE\to\gamma^2 .
\end{align}
The first moment tends to $\gamma^2P$, with $P$ the principal value of $\int(-f')\,dE/\varepsilon$. The mean therefore shifts by $\gamma P/(\pi[-f'(E_0)])$, whose square is of higher order in the variance. Hence
\begin{equation}
\mathrm{Var}(E)\to\frac{\gamma}{\pi[-f'(E_0)]},\qquad
\kappa\to\frac{2}{hT}K_0\mathrm{Var}(E)=\frac{2\gamma^2}{hT}. \label{lorentz}
\end{equation}
The limits of (c) survive, but $\kappa$ falls as $\gamma^2$ instead of $w^3$, and $\kappa/(GT)$ as $\gamma$ instead of $w^2$. The leading $\kappa$ does not depend on $E_0$, whereas $G$ does. A small Lorenz ratio thus needs $\gamma\ll k_BT$ and also $\gamma\ll\pi(k_BT)^2[-f'(E_0)]$, which is always the stricter condition, since $k_BT[-f']\le1/4$, and by far the stricter for a level far from $\mu$.

\subsection*{(f) Evaluate the results for $T=4$ K, $E_0-\mu=1$ meV and $\gamma=5\ \mu$eV. Compare the level with a strict window of equal area and $\mathcal T=1$, and judge the model for a real device.}

\textbf{Answer.} Here $k_BT=0.3447$ meV, so the level lies $2.90\,k_BT$ above $\mu$ and $k_BT[-f'(E_0)]=0.0494$. The area under the Lorentzian is $\pi\gamma$, so $w=15.7\ \mu$eV. The limiting thermopower is
\begin{equation}
S=-\frac{1\ \mathrm{meV}}{e\,(4\ \mathrm K)}=-250\ \mu\mathrm{V/K}.
\end{equation}
Numerical quadrature of the moments in (b) gives:

\begin{center}
\begin{tabular}{lcc}
 & strict window & single level\\
$G$ (S) & $1.744\times10^{-7}$ & $1.758\times10^{-7}$\\
$S$ ($\mu$V/K) & $-249.99$ & $-246.9$\\
$\sqrt{\mathrm{Var}(E)}$ ($\mu$eV) & 4.534 & 104.1\\
$\kappa$ (W/K) & $8.96\times10^{-19}$ & $4.76\times10^{-16}$
\end{tabular}
\end{center}

The spread of the window is $w/\sqrt{12}$, and (\ref{kappa}) gives
\begin{align}
\frac{\kappa}{GT}&=\left(\frac{4.534\ \mu\mathrm V}{4\ \mathrm K}\right)^2
=1.285\times10^{-12}\ \mathrm{V^2/K^2},\\
\kappa&=(1.744\times10^{-7}\ \mathrm S)(4\ \mathrm K)(1.285\times10^{-12}\ \mathrm{V^2/K^2})
=8.96\times10^{-19}\ \mathrm{W/K}.
\end{align}
The bound (\ref{cubic}) is $1.36\times10^{-17}$ W/K, larger by a factor 15: a factor 3 comes from $w^2/4$ in place of $w^2/12$, and a factor 5 from $1/4$ in place of 0.0494.

For the level, the same arithmetic with 104.1 $\mu$eV gives $\kappa/(GT)=6.77\times10^{-10}\ \mathrm{V^2/K^2}$. A channel with constant $\mathcal T$ has $\mathrm{Var}(E)=\pi^2(k_BT)^2/3$ and the metallic value $2.44\times10^{-8}\ \mathrm{V^2/K^2}$. The level reaches 2.8\% of this, the window 0.005\%. At nearly equal $G$, the tails raise $\kappa$ by a factor 531. They also pull the mean energy towards $\mu$, which lowers $|S|$ by 1.3\% from its limit. Equation (\ref{lorentz}) predicts $4.84\times10^{-16}$ W/K, 1.7\% above the quadrature. At zero voltage the level conducts $4.33\times10^{-14}$ W/K, so the open circuit removes about 99\% of its electronic heat flow.

With $T$, $E_0$ and $\mu$ fixed, windows of 200, 100 and 50 $\mu$eV have $\kappa=1.841\times10^{-15}$, $2.310\times10^{-16}$ and $2.890\times10^{-17}$ W/K, a factor close to 8 per halving. For levels with $\gamma=10$, 5 and 2.5 $\mu$eV, $\kappa=1.874\times10^{-15}$, $4.762\times10^{-16}$ and $1.201\times10^{-16}$ W/K, a factor close to 4.

\textbf{The real device.} The parameters are rough values for an InAs quantum dot between InP barriers in a gated nanowire at liquid-helium temperature. Three neglected effects can be sized.
\begin{itemize}
\item \emph{Coulomb repulsion}, roughly 4 meV. A rate equation for the empty, singly and doubly occupied dot, with one-electron tunnelling at golden-rule rates, gives an occupancy of 0.050 per spin. An electron of one spin is blocked when the other is present, so $G$ falls by 5\%. In this rate equation, which leaves out the tails of the level, $S$ keeps its limiting value of $-250\ \mu$V/K, and the second resonance adds only $3.5\times10^{-19}$ W/K to $\kappa$. This estimate does not cover the effect of repulsion on the tails.
\item \emph{The next orbital}, roughly 10 meV higher. It is added to $\mathcal G$ as a second level with couplings of equal strength. At $E=\mu$ the levels are 1 and 11 meV away, so the tail amplitude changes by a factor $1\pm1/11$, according to their relative parity. The computed $\kappa$ becomes $5.6\times10^{-16}$ or $4.0\times10^{-16}$ W/K, a change of $+18\%$ or $-16\%$.
\item \emph{Lattice heat.} A fully transmitted phonon mode conducts $\int_0^\infty\hbar\omega\,(\partial n_B/\partial T)\,d\omega/2\pi=\pi^2k_B^2T/3h$, where $n_B$ is the Bose function. Four such modes give $1.5\times10^{-11}$ W/K, about $3\times10^4$ times the electronic $\kappa$ of the level. Four modes is the count for a wire much thinner than the thermal phonon wavelength. In a wire about 50 nm thick at 4 K, many more modes are excited: a count based on the bulk elastic constants of InP or InAs gives the equivalent of roughly 110 to 160 fully transmitted modes, or $4$ to $6\times10^{-10}$ W/K. The count varies by about 10\% with the direction of the wire, and the free surface adds about 15\%. Scattering at the interfaces and surfaces lowers these values.
\end{itemize}
Of these three effects, lattice heat matters most for the whole device. With four fully transmitted phonon modes, the thermoelectric figure of merit $GS^2T/\kappa_{\rm total}$ is about 0.003, and with 110 to 160 modes it is about $10^{-4}$, although the electronic part alone would give about 90. Narrowing the level further improves the device only if lattice heat is first reduced below the electronic $\kappa$; while lattice heat dominates and $\gamma\ll k_BT$, a smaller $\gamma$ lowers $G$ and with it the figure of merit. In the single-level model at this $E_0-\mu$ the figure of merit is then largest near $\gamma\approx k_BT$, about 0.07 with four phonon modes, and it falls again for broader levels.
